**Subband shares in a (100) silicon triangular well**

The program evaluates the share \(f\) of electrons in the lowest subband, \(1/f=\sum_n e^{-(E_n-E_0)/kT}+r\sum_n e^{-(E'_n-E_0)/kT}\), in the nondegenerate limit. Here \(E_n\) and \(E'_n\) are the Airy levels of the two valleys with heavy normal mass and of the four with light normal mass, and \(r=2\sqrt{m_l/m_t}\) is the ratio of their densities of states. It asserts that finite-difference levels, combined with an explicit sum of Fermi functions over in-plane states in all six valleys, reproduce the share given by the formula. It also asserts the field at which the two lowest subbands of the ladders are equally filled, the field and temperature at which \(f\) is one half, and the classical weak-field limit. At 0.1 MV/cm and 300 K the output shows 28.2 percent in the lowest subband and 45.4 percent in the lowest primed one. The lowest subband reaches one half at 0.229 MV/cm for 300 K, or at 173 K for 0.1 MV/cm. Depletion curvature, image potential, oxide penetration and nonparabolicity together lower the share to about 23 percent in an estimate that adds their level shifts.

## Numerical check

```python
"""
Result under test: in a nondegenerate (100) silicon triangular well at
0.1 MV/cm and 300 K the lowest subband holds only about 28 percent of electrons:
  1/f = sum_n exp(-(E_n-E_0)/kT) + r sum_n exp(-(E'_n-E_0)/kT)
  E_n = a_n (F^2/(2 m_z))^(1/3),   r = 2 sqrt(m_l/m_t)
F: force on the electron; -a_n: zeros of the Airy function Ai; m_z: mass along
the surface normal; m_l, m_t: longitudinal and transverse masses.
Unprimed ladder: 2 valleys with m_z = m_l. Primed ladder: 4 with m_z = m_t.
Atomic units inside the program; engineering units in the printed lines.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy, expit

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
FIELD_AU = sc.physical_constants["atomic unit of electric field"][0]
KB = sc.k / sc.e / HARTREE             # hartree per kelvin
MV_CM = 1e8 / FIELD_AU                 # 1 MV/cm in atomic units
NM = 1e-9 / BOHR                       # 1 nm in bohr
PER_CM2 = 1e4 * BOHR**2                # 1 cm^-2 in bohr^-2

# Rough typical parameters of silicon, its oxide and the transistor
M_L, M_T = 0.916, 0.19
EPS_SI, EPS_OX = 11.7, 3.9
BARRIER_EV, M_OX, T_OX_NM = 3.1, 0.5, 5.0
ALPHA_EV, GAP_EV = 0.5, 1.12           # nonparabolicity (1/eV), band gap
MOBILITY = 600.0                       # cm^2/(V s)
DOPING, N_INTRINSIC = 4e16, 1e10       # cm^-3
N_INV = 2e10                           # cm^-2
FIELD, TEMP = 0.1, 300.0               # MV/cm, K
F, KT = FIELD * MV_CM, KB * TEMP
N_FD = 25                              # levels per ladder in numerical work

# Six valleys; the surface normal is axis 0
valleys = []
for axis in (0, 1, 2):
    for sign in (1, -1):
        masses = [M_T] * 3
        masses[axis] = M_L
        valleys.append(tuple(masses))
M_Z = (M_L, M_T)
G = [sum(v[0] == mz for v in valleys) for mz in M_Z]
M_D = [next(np.sqrt(v[1] * v[2]) for v in valleys if v[0] == mz) for mz in M_Z]
R = G[1] * M_D[1] / (G[0] * M_D[0])
assert G == [2, 4] and abs(R - 2 * np.sqrt(M_L / M_T)) < 1e-12


def airy_zeros(n):
    k = np.arange(1, n + 1)
    t = 3 * np.pi * (4 * k - 1) / 8
    a = t**(2 / 3) * (1 + 5 / 48 / t**2 - 5 / 36 / t**4)
    a[:10] = -ai_zeros(10)[0]
    return a


ZEROS = airy_zeros(4000)


def airy_levels(force, n=4000):
    return [ZEROS[:n] * (force**2 / (2 * mz))**(1 / 3) for mz in M_Z]


def shares(levels, kt, factors=(1.0, 1.0), weights=None):
    """Boltzmann share of every subband, one array per ladder."""
    if weights is None:
        weights = [G[i] * M_D[i] for i in (0, 1)]
    pop = [weights[i] * factors[i] * np.exp(-(levels[i] - levels[0][0]) / kt)
           for i in (0, 1)]
    total = pop[0].sum() + pop[1].sum()
    return [p / total for p in pop]


def lowest_share(force, kt):
    return shares(airy_levels(force), kt)[0][0]


# Depletion layer that produces the chosen surface field
eps_si = EPS_SI * sc.epsilon_0
width_m = eps_si * FIELD * 1e8 / (sc.e * DOPING * 1e6)
WIDTH = width_m / BOHR
bending_ev = FIELD * 1e8 * width_m / 2


def fd_levels(potential):
    """Finite-difference levels of both ladders between hard walls."""
    n = int(WIDTH / 0.5)
    h = WIDTH / n
    z = h * np.arange(1, n)
    v = potential(z)
    out = []
    for mz in M_Z:
        out.append(eigh_tridiagonal(
            1 / (mz * h**2) + v, np.full(n - 2, -0.5 / (mz * h**2)),
            eigvals_only=True, select="i", select_range=(0, N_FD - 1)))
    return out


levels = airy_levels(F)
table = shares(levels, KT)
f0 = table[0][0]
fd_tri = fd_levels(lambda z: F * z)
for i in (0, 1):
    assert np.allclose(fd_tri[i], levels[i][:N_FD], rtol=1e-3)

# Airy moments from quadrature
for a in ZEROS[:2]:
    def moment(g):
        return quad(lambda x: g(x) * airy(x - a)[0]**2, 0, a + 15, limit=200)[0]
    norm = moment(lambda x: 1.0)
    assert abs(moment(lambda x: x) / norm - 2 * a / 3) < 1e-6
    assert abs(moment(lambda x: (a - x)**2) / norm - a**2 / 5) < 1e-6


# Chemical potential and Fermi-Dirac populations
def fermi_pop(mu):
    return [G[i] * M_D[i] * KT / np.pi * np.log1p(np.exp((mu - levels[i]) / KT))
            for i in (0, 1)]


n_inv = N_INV * PER_CM2
mu = brentq(lambda m: sum(p.sum() for p in fermi_pop(m)) / n_inv - 1,
            levels[0][0] - 20 * KT, levels[0][0] + 5 * KT)
f_fermi = fermi_pop(mu)[0][0] / n_inv

# Explicit sum over in-plane states of a periodic square, valley by valley
side = 100 * NM
k = 2 * np.pi / side * np.arange(-100, 101)


def counted(energy, m1, m2, chem):
    kinetic = k[:, None]**2 / (2 * m1) + k[None, :]**2 / (2 * m2)
    return 2 * expit(-(energy + kinetic - chem) / KT).sum() / side**2


total_count = lowest_count = 0.0
for v in valleys:
    ladder = M_Z.index(v[0])
    pops = [counted(e, v[1], v[2], mu) for e in fd_tri[ladder]]
    total_count += sum(pops)
    if ladder == 0:
        lowest_count += pops[0]
f_counted = lowest_count / total_count
assert abs(total_count / n_inv - 1) < 2e-3
assert abs(f_counted - f0) < 1e-3
# The logarithmic population law also in a degenerate case, elliptic valley
one = counted(0.0, M_L, M_T, 2 * KT)
law = np.sqrt(M_L * M_T) * KT / np.pi * np.log1p(np.exp(2.0))
assert abs(one / law - 1) < 1e-4

assert abs(f0 - 0.28) < 0.005
assert table[1][0] > f0 and table[1][0] == max(table[0].max(), table[1].max())

# Causes: remove the primed ladder, or give it equal density of states
f_no_primed = shares(levels, KT, weights=(1.0, 0.0))[0][0]
f_equal_dos = shares(levels, KT, weights=(1.0, 1.0))[0][0]
assert f_no_primed > 0.5 and f0 < f_equal_dos < f_no_primed

# Field where the two lowest subbands of the ladders are equally filled
f_eq = (2**(1 / 3) * KT * np.log(R)
        / (ZEROS[0] * (M_T**(-1 / 3) - M_L**(-1 / 3))))**1.5
s = shares(fd_levels(lambda z: f_eq * z), KT)
assert abs(s[0][0] / s[1][0] - 1) < 2e-3

# Field and temperature where the lowest subband holds one half
f_half = brentq(lambda x: lowest_share(x, KT) - 0.5, F, 10 * F)
t_half = TEMP * (F / f_half)**(2 / 3)
assert abs(shares(fd_levels(lambda z: f_half * z), KT)[0][0] - 0.5) < 1e-3
assert abs(shares(fd_tri, KB * t_half)[0][0] - 0.5) < 1e-3

# Classical limit at very low field
weak = 0.001 * MV_CM
weak_levels = airy_levels(weak)
weak_table = shares(weak_levels, KT)
classical = weak * np.sqrt(2 * np.pi) / (3 * np.sqrt(M_L) * KT**1.5)
scaled = weak_table[0][0] * np.exp(weak_levels[0][0] / KT)
assert abs(weak_table[0].sum() - 1 / 3) < 0.01
assert abs(scaled / classical - 1) < 0.02

# Neglected effects
base = [e[:N_FD] for e in levels]
fd_curve = fd_levels(lambda z: F * (z - z**2 / (2 * WIDTH)))
c_image = (EPS_SI - EPS_OX) / (4 * EPS_SI * (EPS_SI + EPS_OX))
fd_image = fd_levels(lambda z: F * z + c_image / z)
d_curve = [fd_curve[i] - fd_tri[i] for i in (0, 1)]
d_image = [fd_image[i] - fd_tri[i] for i in (0, 1)]

barrier = BARRIER_EV / HARTREE
zeros_ai, zeros_slope = ai_zeros(N_FD)[:2]
d_oxide = []
for i, mz in enumerate(M_Z):
    scale, length = (F**2 / (2 * mz))**(1 / 3), (2 * mz * F)**(-1 / 3)

    def mismatch(x):
        kappa = np.sqrt(2 * M_OX * (barrier - x * scale))
        ai, slope = airy(-x)[:2]
        return ai - M_OX / (mz * kappa * length) * slope
    roots = np.array([brentq(mismatch, -p, -a)
                      for a, p in zip(zeros_ai, zeros_slope)])
    d_oxide.append(roots * scale - base[i])
    depth = M_OX / (mz * np.sqrt(2 * M_OX * barrier))
    assert abs(d_oxide[i][0] / (-F * depth) - 1) < 0.05

alpha = ALPHA_EV * HARTREE
d_nonpar = [-alpha * e**2 / 5 for e in base]
dos_nonpar = [1 + 2 * alpha * (e / 3 + KT) for e in base]


def shifted(*shifts, factors=(1.0, 1.0)):
    new = [base[i] + sum(d[i] for d in shifts) for i in (0, 1)]
    return shares(new, KT, factors)


f_curve = shifted(d_curve)[0][0]
f_image = shifted(d_image)[0][0]
f_oxide = shifted(d_oxide)[0][0]
f_nonpar = shifted(d_nonpar, factors=dos_nonpar)[0][0]
combined = shifted(d_curve, d_image, d_oxide, d_nonpar, factors=dos_nonpar)
drop = sc.e * N_INV * 1e4 / eps_si / 1e8            # MV/cm
f_drop = lowest_share((FIELD - drop) * MV_CM, KT)
for value in (f_fermi, f_curve, f_image, f_oxide, f_nonpar, f_drop,
              combined[0][0]):
    assert value < 0.5
assert combined[1][0] > combined[0][0]
tau = MOBILITY * 1e-4 * M_T * sc.m_e / sc.e
broadening = sc.hbar / tau / sc.e
log_gate = -2 * np.sqrt(2 * M_OX * barrier) * T_OX_NM * NM / np.log(10)
classical_n = (N_INTRINSIC**2 / DOPING * np.exp(bending_ev / (KT * HARTREE))
               * KT * HARTREE / (FIELD * 1e6))
assert bending_ev < GAP_EV


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("field", FIELD, "MV/cm")
show("temperature", TEMP, "K")
show("kT", KT * HARTREE, "eV")
print(f"masses m_l, m_t: {M_L}, {M_T} electron masses")
show("primed density-of-states mass", M_D[1], "electron masses")
show("density-of-states ratio r", R)
for i, name in enumerate(("unprimed", "primed")):
    print(f"{name} levels 0,1,2:",
          ", ".join(f"{e * HARTREE:.4f}" for e in levels[i][:3]), "eV")
    print(f"{name} shares 0,1,2:",
          ", ".join(f"{100 * x:.1f}" for x in table[i][:3]), "percent")
    show(f"{name} ladder total", 100 * table[i].sum(), "percent", 3)
    show(f"{name} lowest mean distance",
         2 * levels[i][0] / (3 * F) / NM, "nm", 3)
show("gap, lowest primed - lowest unprimed",
     (levels[1][0] - levels[0][0]) * HARTREE, "eV")
show("lowest share, formula", 100 * f0, "percent")
show("lowest share, explicit state count", 100 * f_counted, "percent")
show("lowest share without primed ladder", 100 * f_no_primed, "percent", 3)
show("lowest share if r were 1", 100 * f_equal_dos, "percent", 3)
show("field for equal lowest subbands, 300 K", f_eq / MV_CM, "MV/cm", 3)
show("field for half in lowest, 300 K", f_half / MV_CM, "MV/cm", 3)
show("doping for that field, same bending",
     DOPING * (f_half / F)**2, "cm^-3", 2)
show("temperature for half, 0.1 MV/cm", t_half, "K", 3)
for t in (77.0, 400.0):
    show(f"lowest share at {t:.0f} K", 100 * lowest_share(F, KB * t),
         "percent", 3)
show("unprimed total at 0.001 MV/cm", 100 * weak_table[0].sum(), "percent", 3)
show("doping", DOPING, "cm^-3")
show("depletion width", width_m * 1e9, "nm", 3)
show("band bending", bending_ev, "eV", 3)
show("band gap (rough)", GAP_EV, "eV", 3)
show("inversion density used", N_INV, "cm^-2")
show("classical density at this bending", classical_n, "cm^-2", 2)
show("chemical potential - lowest level",
     (mu - levels[0][0]) * HARTREE, "eV", 3)
show("lowest share, Fermi statistics", 100 * f_fermi, "percent")
show("field drop across inversion charge", drop, "MV/cm", 2)
show("lowest share, field less that drop", 100 * f_drop, "percent", 3)
show("lowest share, depletion curvature", 100 * f_curve, "percent", 3)
show("lowest share, image potential", 100 * f_image, "percent", 3)
show("lowest share, oxide penetration", 100 * f_oxide, "percent", 3)
show("lowest share, nonparabolic bands", 100 * f_nonpar, "percent", 3)
show("lowest share, last four combined", 100 * combined[0][0], "percent", 3)
show("lowest primed share, combined", 100 * combined[1][0], "percent", 3)
show("mobility (rough)", MOBILITY, "cm2/Vs", 3)
show("collision broadening", broadening, "eV", 2)
show("oxide thickness", T_OX_NM, "nm", 2)
show("log10 of gate tunnelling factor, flat barrier", log_gate, "", 3)
show("oxide field", FIELD * EPS_SI / EPS_OX, "MV/cm", 2)
print("all assertions hold")
```

Output:

```
field: 0.1 MV/cm
temperature: 300 K
kT: 0.02585 eV
masses m_l, m_t: 0.916, 0.19 electron masses
primed density-of-states mass: 0.4172 electron masses
density-of-states ratio r: 4.391
unprimed levels 0,1,2: 0.0376, 0.0657, 0.0888 eV
unprimed shares 0,1,2: 28.2, 9.5, 3.9 percent
unprimed ladder total: 45.2 percent
unprimed lowest mean distance: 2.51 nm
primed levels 0,1,2: 0.0635, 0.1111, 0.1500 eV
primed shares 0,1,2: 45.4, 7.2, 1.6 percent
primed ladder total: 54.8 percent
primed lowest mean distance: 4.23 nm
gap, lowest primed - lowest unprimed: 0.02592 eV
lowest share, formula: 28.18 percent
lowest share, explicit state count: 28.17 percent
lowest share without primed ladder: 62.4 percent
lowest share if r were 1: 48.9 percent
field for equal lowest subbands, 300 K: 0.179 MV/cm
field for half in lowest, 300 K: 0.229 MV/cm
doping for that field, same bending: 2.1e+17 cm^-3
temperature for half, 0.1 MV/cm: 173 K
lowest share at 77 K: 90.6 percent
lowest share at 400 K: 20.6 percent
unprimed total at 0.001 MV/cm: 33.4 percent
doping: 4e+16 cm^-3
depletion width: 162 nm
band bending: 0.808 eV
band gap (rough): 1.12 eV
inversion density used: 2e+10 cm^-2
classical density at this bending: 2.4e+10 cm^-2
chemical potential - lowest level: -0.17 eV
lowest share, Fermi statistics: 28.17 percent
field drop across inversion charge: 0.0031 MV/cm
lowest share, field less that drop: 27.5 percent
lowest share, depletion curvature: 27.5 percent
lowest share, image potential: 25.9 percent
lowest share, oxide penetration: 26.3 percent
lowest share, nonparabolic bands: 27.5 percent
lowest share, last four combined: 22.8 percent
lowest primed share, combined: 48.2 percent
mobility (rough): 600 cm2/Vs
collision broadening: 0.01 eV
oxide thickness: 5 nm
log10 of gate tunnelling factor, flat barrier: -27.7
oxide field: 0.3 MV/cm
all assertions hold
```
